# Strain-compatible walls in an orthorhombic hafnia twin and the polar-axis angle: a program that tests the result

```python
# Result under test: two orthorhombic variants with edges (a,b,c) and (c,b,a)
# along parent axes x,y,z fit together on exactly two planes, (101) and (10-1),
# after a relative rotation delta = arctan(a/c) - arctan(c/a) about the b axis.
# Their polar axes (the c edges) then meet at 90 degrees -/+ delta.
# a, b, c: cell edges in angstrom; P: polarization; eps_r: relative permittivity;
# G: shear modulus. Wall normals are indexed in the parent (fractional) lattice.
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import quad
from scipy.optimize import least_squares
from scipy.spatial.transform import Rotation

a, b, c = 5.24, 5.01, 5.05
P = 0.50            # C/m^2, rough
eps_r = 30.0        # rough
G = 90e9            # Pa, rough
breakdown = 5e8     # V/m, rough
X, Y, Z = np.eye(3)
rng = np.random.default_rng(4)


def tilt(long_edge, polar_edge):
    """Derived formula for the departure from 90 degrees, in radians."""
    return np.arctan(long_edge / polar_edge) - np.arctan(polar_edge / long_edge)


def search_planes(edges1, edges2, starts=60):
    """Search all orientations for planes whose metric agrees in both variants."""
    difference = np.diag(np.square(edges2) - np.square(edges1))

    def mismatch(v):
        n = v / np.linalg.norm(v)
        projector = np.eye(3) - np.outer(n, n)
        return (projector @ difference @ projector).ravel()

    found, smallest = [], np.inf
    for _ in range(starts):
        start = rng.normal(size=3)
        start /= np.linalg.norm(start)
        fit = least_squares(mismatch, start, xtol=1e-14, ftol=1e-14, gtol=1e-14)
        size = np.linalg.norm(fit.fun)
        smallest = min(smallest, size)
        if size < 1e-7:
            n = fit.x / np.linalg.norm(fit.x)
            if n[0] < 0:
                n = -n
            if all(abs(n @ m) < 1 - 1e-6 for m in found):
                found.append(n)
    return sorted(found, key=lambda n: -n[2]), smallest


def angle_deg(u, v):
    cosine = u @ v / np.linalg.norm(u) / np.linalg.norm(v)
    return np.degrees(np.arccos(np.clip(cosine, -1, 1)))


delta = tilt(a, c)
delta_deg = np.degrees(delta)
assert abs(np.sin(delta) - (a*a - c*c) / (a*a + c*c)) < 1e-12

# Compatible planes, and a contrasting pair in which all three edges permute
planes, _ = search_planes((a, b, c), (c, b, a))
assert len(planes) == 2
assert np.allclose(planes[0], (X + Z) / np.sqrt(2), atol=1e-6)
assert np.allclose(planes[1], (X - Z) / np.sqrt(2), atol=1e-6)
none_found, residual = search_planes((a, b, c), (c, a, b))
assert len(none_found) == 0 and residual > 0.9 * abs(b*b - c*c)

print(f"long edge a = {a:.2f} angstrom")
print(f"common edge b (rough) = {b:.2f} angstrom")
print(f"polar edge c = {c:.2f} angstrom")
print(f"number of compatible planes found = {len(planes)}")
print(f"compatible planes, all edges permuted = {len(none_found)}")
print(f"smallest metric mismatch, all permuted = {residual:.3f} angstrom^2")
print(f"arctan(a/c) = {np.degrees(np.arctan(a/c)):.3f} degrees")
print(f"arctan(c/a) = {np.degrees(np.arctan(c/a)):.3f} degrees")
print(f"tilt delta from formula = {delta_deg:.3f} degrees")

# Fit variant 2 onto variant 1 using two vectors lying in each wall
cell1, cell2 = np.diag([a, b, c]), np.diag([c, b, a])
unrotated = np.linalg.svd(cell2 - cell1, compute_uv=False)
assert unrotated[1] > 0.1
charges, normals, polarizations = [], [], []
for label, n_ref, sign in zip(("(101)", "(10-1)"), planes, (-1, 1)):
    in_wall = np.cross(n_ref, Y)
    side1 = np.array([cell1 @ Y, cell1 @ in_wall])
    side2 = np.array([cell2 @ Y, cell2 @ in_wall])
    R = Rotation.align_vectors(side1, side2)[0].as_matrix()
    assert np.allclose(side2 @ R.T, side1, atol=1e-5)
    jump = np.linalg.svd(R @ cell2 - cell1, compute_uv=False)
    assert jump[0] > 0.1 and jump[1] < 1e-5
    normal = np.linalg.solve(cell1.T, n_ref)
    normal /= np.linalg.norm(normal)
    mirror = np.eye(3) - 2 * np.outer(normal, normal)
    assert abs(abs((mirror @ Z) @ (R @ X)) - 1) < 1e-9
    assert abs(abs((mirror @ X) @ (R @ Z)) - 1) < 1e-9
    polar_angle = angle_deg(Z, R @ X)
    rotation_deg = np.degrees(np.arccos((np.trace(R) - 1) / 2))
    assert abs(polar_angle - (90 + sign * delta_deg)) < 1e-4
    assert abs(rotation_deg - delta_deg) < 1e-4
    P1, P2 = P * Z, P * (R @ X)
    charges.append(abs((P1 - P2) @ normal))
    normals.append(normal)
    polarizations.append((P1, P2))
    # Reversing one polarization exchanges neutral and charged walls
    reversed_charge = abs((P1 + P2) @ normal)
    full_charge = 2 * P * a / np.hypot(a, c)
    expected = full_charge if sign < 0 else 0.0
    assert abs(reversed_charge - expected) < 1e-6
    print(f"{label} wall: fitted rotation = {rotation_deg:.3f} degrees")
    print(f"{label} wall: angle of polar axes = {polar_angle:.3f} degrees")
    print(f"{label} wall: bound charge = {charges[-1]*100:.2f} uC/cm^2")
assert charges[0] < 1e-6
assert abs(charges[1] - 2 * P * a / np.hypot(a, c)) < 1e-6

# Small-strain estimate and the gap left when no rotation is made
small = 2 * (a - c) / (a + c)
assert abs(small - delta) < delta**3
diagonal1, diagonal2 = np.array([a, c]), np.array([c, a])
gap = np.linalg.norm(diagonal1 - diagonal2) / np.linalg.norm(diagonal1)
assert abs(gap - 2 * np.sin(delta / 2)) < 1e-12
print(f"small-strain estimate of delta = {np.degrees(small):.3f} degrees")
print(f"gap without rotation, per 10 nm of wall = {10*gap:.3f} nm")

# Field of a uniformly charged plane, from Coulomb's law summed over rings
ring_sum = quad(lambda r: r / (1 + r*r)**1.5, 0, np.inf)[0]
assert abs(ring_sum - 1) < 1e-7


def plane_field(charge):
    return charge / (2 * epsilon_0 * eps_r)


field = plane_field(charges[1])
print(f"polarization (rough) = {P*100:.0f} uC/cm^2")
print(f"relative permittivity (rough) = {eps_r:.0f}")
print(f"unscreened field at charged wall = {field/1e8:.1f} MV/cm")
print(f"breakdown field (rough) = {breakdown/1e8:.0f} MV/cm")
print(f"charged-wall field over breakdown = {field/breakdown:.1f}")

# Neutral wall turned by one degree about b
turn = np.radians(1.0)
turned = Rotation.from_rotvec(turn * Y).as_matrix() @ normals[0]
P1, P2 = polarizations[0]
stray = abs((P1 - P2) @ turned)
assert abs(stray - 2 * P * c / np.hypot(a, c) * np.sin(turn)) < 1e-6
print(f"charge of neutral wall turned 1 degree = {stray*100:.2f} uC/cm^2")
print(f"its unscreened field = {plane_field(stray)/1e8:.2f} MV/cm")

# Changes of delta from effects outside the model. The drive-field value is an
# upper estimate: it stretches both polar edges by the full piezo*drive, which a
# uniform field can't do because the polar axes are nearly perpendicular.
edge_error = 0.01                      # angstrom
expansion_difference = 5e-6            # 1/K, rough assumed value
warming = 300.0                        # K
piezo, drive = 5e-12, 1e8              # m/V (rough), V/m
by_edge = np.degrees(abs(tilt(a + edge_error, c) - delta))
by_heat = np.degrees(abs(tilt(a * (1 + expansion_difference*warming), c) - delta))
by_field = np.degrees(abs(tilt(a, c * (1 + piezo*drive)) - delta))
print(f"assumed edge error = {edge_error:.2f} angstrom")
print(f"change of delta from edge error = {by_edge:.3f} degrees")
print(f"assumed expansion difference = {expansion_difference:.0e} 1/K")
print(f"assumed warming = {warming:.0f} K")
print(f"change of delta from warming = {by_heat:.3f} degrees")
print(f"assumed piezoelectric coefficient = {piezo*1e12:.0f} pm/V")
print(f"assumed drive field = {drive/1e8:.0f} MV/cm")
print(f"upper estimate of change of delta from drive field = {by_field:.3f} degrees")

# Rotation forbidden at every point: least elastic strain that makes both wall
# diagonals agree. This artificial state is not in mechanical equilibrium, since
# the shear traction has opposite signs on the two sides of the wall. It doesn't
# describe a grain clamped at its boundary, which can keep the tilt at the wall.
# Unknowns per variant: xx, zz and sqrt(2)*xz, so their norm is the strain norm.
mean_edge = (a + c) / 2
tx = tz = 1 / np.sqrt(2)
strain_on_wall = np.array([[tx, 0, tz/np.sqrt(2)], [0, tz, tx/np.sqrt(2)]])
constraint = np.hstack([strain_on_wall, -strain_on_wall])
misfit = (np.diag([c, a]) - np.diag([a, c])) @ np.array([tx, tz]) / mean_edge
elastic = np.linalg.lstsq(constraint, misfit, rcond=None)[0]
xx, zz, xz_scaled = elastic[:3]
assert abs(xx + zz) < 1e-12 and abs(xz_scaled) < 1e-12
assert abs((a / mean_edge + xx) - (c / mean_edge + zz)) < 1e-12
shear_stress = G * abs(xx - zz)
assert abs(shear_stress - G * small) < 1e-3 * shear_stress
print(f"shear modulus (rough) = {G/1e9:.0f} GPa")
print(f"elastic strain along each edge, no rotation at any point = {100*abs(xx):.2f} percent")
print(f"shear stress in that state (not in equilibrium) = {shear_stress/1e9:.1f} GPa")

print("finished without a failed check")
```

Printed output:

```
long edge a = 5.24 angstrom
common edge b (rough) = 5.01 angstrom
polar edge c = 5.05 angstrom
number of compatible planes found = 2
compatible planes, all edges permuted = 0
smallest metric mismatch, all permuted = 0.402 angstrom^2
arctan(a/c) = 46.058 degrees
arctan(c/a) = 43.942 degrees
tilt delta from formula = 2.116 degrees
(101) wall: fitted rotation = 2.116 degrees
(101) wall: angle of polar axes = 87.884 degrees
(101) wall: bound charge = 0.00 uC/cm^2
(10-1) wall: fitted rotation = 2.116 degrees
(10-1) wall: angle of polar axes = 92.116 degrees
(10-1) wall: bound charge = 72.00 uC/cm^2
small-strain estimate of delta = 2.116 degrees
gap without rotation, per 10 nm of wall = 0.369 nm
polarization (rough) = 50 uC/cm^2
relative permittivity (rough) = 30
unscreened field at charged wall = 13.6 MV/cm
breakdown field (rough) = 5 MV/cm
charged-wall field over breakdown = 2.7
charge of neutral wall turned 1 degree = 1.21 uC/cm^2
its unscreened field = 0.23 MV/cm
assumed edge error = 0.01 angstrom
change of delta from edge error = 0.109 degrees
assumed expansion difference = 5e-06 1/K
assumed warming = 300 K
change of delta from warming = 0.086 degrees
assumed piezoelectric coefficient = 5 pm/V
assumed drive field = 1 MV/cm
upper estimate of change of delta from drive field = 0.029 degrees
shear modulus (rough) = 90 GPa
elastic strain along each edge, no rotation at any point = 1.85 percent
shear stress in that state (not in equilibrium) = 3.3 GPa
finished without a failed check
```
